# Magnetic hyperfine constants of a single electron with nonzero orbital momentum: a numerical check

```python
# Magnetic hyperfine constant of one electron with l > 0, s = 1/2, point nucleus.
# H = K I.N,  N = L + (gs/2) D,  D = 3 n (S.n) - S,  n = r/|r|,
# K = (mu0/4pi) 2 muB gI muN <r^-3>.  Claim, inside one level j: H = A_j I.J,
# A_j = K [l(l+1) - a <L.S>]/(j(j+1)), a = gs/2 - 1; for gs = 2 A(p1/2)/A(p3/2) = 5.
# o_j, d_j: orbital and dipolar parts of A_j/K at gs = 2.
# Matrices of n_i and n_i n_k come from quadrature over the sphere.
# Example: hydrogen 2p, Schroedinger radial function, infinite nuclear mass.
import numpy as np
import sympy as sp
from math import factorial, sqrt, pi
from scipy.special import lpmv
from scipy.integrate import quad
from scipy import constants as sc
from sympy.physics.wigner import wigner_3j, wigner_6j, clebsch_gordan

half = sp.Rational(1, 2)

# ---- field of a regularized dipole, symbolic
x, y, z, e = sp.symbols('x y z e', positive=True)
mu = sp.Matrix(sp.symbols('m1 m2 m3', real=True))
rv = sp.Matrix([x, y, z])
r2 = rv.dot(rv)
Av = mu.cross(rv) / (r2 + e**2)**sp.Rational(3, 2)
curl = sp.Matrix([Av[2].diff(y) - Av[1].diff(z), Av[0].diff(z) - Av[2].diff(x),
                  Av[1].diff(x) - Av[0].diff(y)])
claim = (3*rv*mu.dot(rv) - mu*r2 + 2*e**2*mu) / (r2 + e**2)**sp.Rational(5, 2)
div = Av[0].diff(x) + Av[1].diff(y) + Av[2].diff(z)
rng = np.random.default_rng(1)
for _ in range(5):
    sub = dict(zip([x, y, z, e] + list(mu), rng.uniform(0.2, 1.5, 7)))
    assert max(abs(float(c.subs(sub))) for c in (curl - claim)) < 1e-12
    assert abs(float(div.subs(sub))) < 1e-12

# ---- radial integrals, atomic units
def radial(f):
    edges = [0.0] + list(np.logspace(-6, 2, 33))
    return sum(quad(f, a, b, epsabs=1e-15, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:]))
R1s = lambda r: 2*np.exp(-r)
R2p = lambda r: r*np.exp(-r/2)/(2*sqrt(6))
assert abs(radial(lambda r: (R2p(r)*r)**2) - 1) < 1e-10
r3 = radial(lambda r: R2p(r)**2/r)
assert abs(r3 - 1/24) < 1e-10
eps = 1e-3
contact = lambda R, ep: radial(lambda r: R(r)**2*r*r*2*ep**2/(r*r + ep**2)**2.5)
c1s, c2p = contact(R1s, eps), contact(R2p, eps)
assert abs(c1s - 8/3) < 12*eps                      # leading error 32 eps/3
assert abs(contact(R1s, eps/10) - 8/3) < 1.2*eps
assert c2p < 1e-4*r3 and contact(R2p, eps/10) < c2p/50   # eps^2 log(1/eps)
assert abs(radial(lambda r: R2p(r)**2*r**4/(r*r + eps**2)**2.5)/r3 - 1) < 1e-4
assert abs(radial(lambda r: R2p(r)**2*r**2/(r*r + eps**2)**1.5)/r3 - 1) < 1e-4

# ---- angular machinery
def angmom(j):
    m = np.arange(j, -j - 0.5, -1.0)
    up = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    return [(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)]

def Y(l, m, c, ph):
    k = abs(m)
    v = sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))*lpmv(k, l, c)*np.exp(1j*k*ph)
    return v if m >= 0 else (-1)**k*np.conj(v)

gc, gw = np.polynomial.legendre.leggauss(16)
C, PH = np.meshgrid(gc, 2*pi*np.arange(32)/32, indexing='ij')
W = gw[:, None]*2*pi/32
nvec = [np.sqrt(1 - C**2)*np.cos(PH), np.sqrt(1 - C**2)*np.sin(PH), C]
def sphere(lp, f, l):
    return np.array([[np.sum(W*np.conj(Y(lp, a, C, PH))*f*Y(l, b, C, PH))
                      for b in range(l, -l - 1, -1)] for a in range(lp, -lp - 1, -1)])
dot = lambda U, V: sum(u @ v for u, v in zip(U, V))
close = lambda a, b: np.max(np.abs(np.asarray(a) - b)) < 1e-11
s = angmom(0.5)

# D.S vanishes for spin 1/2 but not for spin 1; D_q = -sqrt(10) [C2 x S]^1_q
spherical = lambda V: {1: -(V[0] + 1j*V[1])/sqrt(2), 0: V[2], -1: (V[0] - 1j*V[1])/sqrt(2)}
for c, ph in [(0.3, 0.7), (-0.8, 2.9), (0.55, 5.1)]:
    n = [sqrt(1 - c*c)*np.cos(ph), sqrt(1 - c*c)*np.sin(ph), c]
    for spin in (0.5, 1.0):
        Sm = angmom(spin)
        Sn = sum(a*b for a, b in zip(n, Sm))
        Dp = [3*n[i]*Sn - Sm[i] for i in range(3)]
        size = np.max(np.abs(dot(Dp, Sm)))
        assert size < 1e-12 if spin == 0.5 else size > 0.1
        for q in (-1, 0, 1):
            T = sum(float(clebsch_gordan(2, 1, 1, q - b, b, q))*sqrt(4*pi/5)
                    * Y(2, q - b, c, ph)*spherical(Sm)[b] for b in (-1, 0, 1))
            assert close(spherical(Dp)[q], -sqrt(10)*T)

def ninej(a, b, c, d, ee, f, g, h, i):
    lo = int(max(abs(a - i), abs(d - h), abs(b - f)))
    hi = int(min(a + i, d + h, b + f))
    return sum((2*k + 1)*wigner_6j(a, b, c, f, i, k)*wigner_6j(d, ee, f, b, k, h)
               * wigner_6j(g, h, i, k, a, d) for k in range(lo, hi + 1))  # integer k here

def state(l, j, m):
    return np.array([float(clebsch_gordan(l, half, j, ml, ms, m)) if ml + ms == m else 0.0
                     for ml in range(l, -l - 1, -1) for ms in (half, -half)])

gs = abs(sc.physical_constants['electron g factor'][0])
anom = gs/2 - 1
res = {}
for l in (1, 2, 3, 4):
    l1, dim = angmom(l), 2*l + 1
    for lp in (l - 1, l + 1):                       # n.L = 0
        assert close(dot([sphere(lp, nvec[i], l) for i in range(3)], l1), 0)
    nn = [[sphere(l, nvec[i]*nvec[k], l) for k in range(3)] for i in range(3)]
    for i in range(3):
        for k in range(3):                          # operator equivalent
            d = np.eye(dim)*(i == k)
            eq = -2*((l1[i] @ l1[k] + l1[k] @ l1[i])/2 - d*l*(l + 1)/3)/((2*l - 1)*(2*l + 3))
            assert close(nn[i][k] - d/3, eq)
    assert close(nn[2][2][0, 0], 1/(2*l + 3))
    redC = -sqrt(l*(l + 1)*(2*l + 1)/((2*l - 1)*(2*l + 3)))
    c20 = sphere(l, 1.5*C**2 - 0.5, l)[0, 0].real
    assert close(c20/float(wigner_3j(l, 2, l, -l, 0, l)), redC)
    L = [np.kron(a, np.eye(2)) for a in l1]
    S = [np.kron(np.eye(dim), a) for a in s]
    J = [a + b for a, b in zip(L, S)]
    D = [3*sum(np.kron(nn[i][k], s[k]) for k in range(3)) - S[i] for i in range(3)]
    for i, k, m in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:   # vector operator under J only
        assert close(J[i] @ D[k] - D[k] @ J[i], 1j*D[m])
    assert not close(L[0] @ D[1] - D[1] @ L[0], 1j*D[2])
    assert close(dot(D, L), -dot(S, L)) and close(dot(D, S), 0)
    val, vec = np.linalg.eigh(dot(J, J))
    P = {}
    for j in (l - half, l + half):
        jf = float(j)
        jj = jf*(jf + 1)
        U = vec[:, np.abs(val - jj) < 1e-8]
        assert U.shape[1] == int(2*j + 1)
        P[j] = U @ U.conj().T
        coef = lambda V: (np.trace(P[j] @ V[2] @ J[2])/np.trace(P[j] @ J[2] @ J[2])).real
        o, d = coef(L), coef(D)
        for i in range(3):
            assert close(P[j] @ L[i] @ P[j], o*P[j] @ J[i])
            assert close(P[j] @ D[i] @ P[j], d*P[j] @ J[i])
        upper = j > l
        LS = l/2 if upper else -(l + 1)/2
        assert close(o, (l*(l + 1) + LS)/jj)
        assert close(d, -2*l/((2*l + 1)*(2*l + 3)) if upper else 2*(l + 1)/((2*l - 1)*(2*l + 1)))
        assert close(o + d, l*(l + 1)/jj)
        for g in (gs, 3.0):
            assert close(o + g/2*d, (l*(l + 1) - (g/2 - 1)*LS)/jj)
        res[l, j] = (o, d)
        In = angmom(1.5)                            # Lande spectrum for I = 3/2
        Hj = sum(np.kron(U.conj().T @ (L[i] + D[i]) @ U, In[i]) for i in range(3))
        lande = [l*(l + 1)/jj/2*(F*(F + 1) - jj - 3.75)
                 for F in np.arange(abs(jf - 1.5), jf + 2.0) for _ in range(int(2*F + 1))]
        assert close(np.linalg.eigvalsh(Hj), np.sort(lande))
    lo, hi = l - half, l + half
    for i in range(3):                              # coupling between the two j
        assert close(P[lo] @ D[i] @ P[hi], -P[lo] @ L[i] @ P[hi]/2)
        assert close(P[lo] @ (L[i] + D[i]) @ P[hi], -P[lo] @ S[i] @ P[hi]/2)
    assert np.max(np.abs(P[lo] @ S[2] @ P[hi])) > 0.1
    for j in (lo, hi):                              # 6j and 9j formulas, with signs
        for jp in (lo, hi):
            u, v = state(l, j, half), state(l, jp, half)
            assert close(P[j] @ u, u)
            geo = float((-1)**(j - half)*wigner_3j(j, 1, jp, -half, 0, half))
            root = sqrt(float((2*j + 1)*(2*jp + 1)))
            w6 = float(wigner_6j(l, j, half, jp, l, 1))
            w9 = float(ninej(l, l, 2, half, half, 1, j, jp, 1))
            rL = float((-1)**(l + half + jp + 1))*root*w6*sqrt(l*(l + 1)*(2*l + 1))
            rD = -sqrt(30)*root*w9*redC*sqrt(1.5)
            assert close(u @ L[2] @ v/geo, rL) and close(u @ D[2] @ v/geo, rD)
            res[l, j, jp] = (w6, w9, rL, rD)
    if l == 1:
        Lp, Sp, Dp1, redCp = L, S, D, c20/float(wigner_3j(1, 2, 1, -1, 0, 1))

# ---- hydrogen 2p
pc = lambda k: sc.physical_constants[k][0]
gp, a0 = pc('proton g factor'), pc('Bohr radius')
K0 = sc.mu_0/(4*pi)*2*pc('Bohr magneton')*gp*pc('nuclear magneton')/a0**3/sc.h/1e6
K = K0*r3
j1, j3 = half, 3*half
A1, A3 = K*sum(res[1, j1]), K*sum(res[1, j3])
B1, B3 = [K*(res[1, j][0] + gs/2*res[1, j][1]) for j in (j1, j3)]
assert abs(A1/A3 - 5) < 1e-11
assert abs(B1/B3 - 5*(2 + anom)/(2 - anom/2)) < 1e-11
xi = sc.alpha**2/2*r3*pc('hartree-hertz relationship')/1e6
Delta = 1.5*xi
H = xi*np.kron(dot(Lp, Sp), np.eye(2)) + K*sum(np.kron(Lp[i] + Dp1[i], s[i]) for i in range(3))
E = np.linalg.eigvalsh(H)
for a, b in [(1, 3), (4, 6), (7, 11)]:
    assert abs(E[a] - E[b]) < 1e-8
exact = [E[0] + xi, E[1] + xi, E[4] - xi/2, E[7] - xi/2]
first = [-0.75*A1, 0.25*A1, -1.25*A3, 0.75*A3]
push = K**2/(18*Delta)
assert abs(exact[0] - first[0]) < 1e-8 and abs(exact[3] - first[3]) < 1e-8
# third order changes the repulsion by the relative amount ~ A/Delta < 1e-2
assert abs((first[1] - exact[1])/push - 1) < 1e-2
assert abs((exact[2] - first[2])/push - 1) < 1e-2
e1, e3 = -xi + first[1], xi/2 + first[2]            # exact two-level mixing element
V = sqrt((e1 - E[1])*(e3 - E[1]))
assert abs(V/(K*sqrt(2)/6) - 1) < 1e-6

cm = 1e6/sc.c/100
print(f"eps = {eps:g} a0: contact piece 1s = {c1s:.5f}, 2p = {c2p:.3e} a0^-3")
print(f"<1||C2||1> = {redCp:.6f}")
for j, jp in [(j1, j1), (j3, j3), (j1, j3)]:
    w = res[1, j, jp]
    print(f"p j={j} j'={jp}: 6j = {w[0]:.6f}, 9j = {w[1]:.6f}")
    print(f"p j={j} j'={jp}: <||L||> = {w[2]:.6f}, <||D||> = {w[3]:.6f}")
for l in (1, 2, 3):
    for j in (l - half, l + half):
        o, d = res[l, j]
        print(f"l={l} j={j}: o = {o:.6f}, d = {d:.6f}, A/K = {o + d:.6f}")
    print(f"l={l}: A(l-1/2)/A(l+1/2) = {sum(res[l, l - half])/sum(res[l, l + half]):.6f}")
print(f"g_p = {gp:.7f}, g_s = {gs:.8f}, a = {anom:.8f}")
print(f"alpha^2 = {sc.alpha**2:.4e}, m_e/m_p = {sc.m_e/sc.m_p:.4e}")
print(f"<r^-3>(2p) = {r3:.7f} a0^-3")
print(f"K per unit <r^-3> = {K0:.4f} MHz a0^3")
print(f"K = {K:.5f} MHz")
print(f"A(2p1/2), gs=2 = {A1:.5f} MHz = {A1*cm:.5e} cm^-1")
print(f"A(2p3/2), gs=2 = {A3:.5f} MHz = {A3*cm:.5e} cm^-1")
print(f"ratio, gs=2 = {A1/A3:.6f}")
print(f"true gs: A(2p1/2) = {B1:.5f} MHz, A(2p3/2) = {B3:.5f} MHz")
print(f"ratio, true gs = {B1/B3:.6f}")
print(f"xi = {xi:.3f} MHz, Delta = {Delta:.3f} MHz, K/Delta = {K/Delta:.4e}")
for name, a, b in zip(["j=1/2 F=0", "j=1/2 F=1", "j=3/2 F=1", "j=3/2 F=2"], first, exact):
    print(f"{name}: first order {a:.5f} MHz, diagonalized {b:.5f} MHz")
print(f"|V|(F=1) = {V:.5f} MHz")
print(f"K^2/(18 Delta) = {push*1e3:.4f} kHz")
print(f"diagonalized F=1 repulsion = {(first[1] - exact[1])*1e3:.4f} kHz")
i1, i3 = exact[1] - exact[0], exact[3] - exact[2]
print(f"intervals: 2p1/2 {i1:.5f} MHz, 2p3/2 {i3:.5f} MHz")
print(f"apparent ratio from intervals = {i1/(i3/2):.6f}")
print("verified")
```

Running it gives:

```
eps = 0.001 a0: contact piece 1s = 2.65610, 2p = 4.744e-07 a0^-3
<1||C2||1> = -1.095445
p j=1/2 j'=1/2: 6j = -0.333333, 9j = 0.111111
p j=1/2 j'=1/2: <||L||> = 1.632993, <||D||> = 1.632993
p j=3/2 j'=3/2: 6j = 0.263523, 9j = -0.017568
p j=3/2 j'=3/2: <||L||> = 2.581989, <||D||> = -0.516398
p j=1/2 j'=3/2: 6j = -0.166667, 9j = 0.027778
p j=1/2 j'=3/2: <||L||> = -1.154701, <||D||> = 0.577350
l=1 j=1/2: o = 1.333333, d = 1.333333, A/K = 2.666667
l=1 j=3/2: o = 0.666667, d = -0.133333, A/K = 0.533333
l=1: A(l-1/2)/A(l+1/2) = 5.000000
l=2 j=3/2: o = 1.200000, d = 0.400000, A/K = 1.600000
l=2 j=5/2: o = 0.800000, d = -0.114286, A/K = 0.685714
l=2: A(l-1/2)/A(l+1/2) = 2.333333
l=3 j=5/2: o = 1.142857, d = 0.228571, A/K = 1.371429
l=3 j=7/2: o = 0.857143, d = -0.095238, A/K = 0.761905
l=3: A(l-1/2)/A(l+1/2) = 1.800000
g_p = 5.5856947, g_s = 2.00231930, a = 0.00115965
alpha^2 = 5.3251e-05, m_e/m_p = 5.4462e-04
<r^-3>(2p) = 0.0416667 a0^-3
K per unit <r^-3> = 532.9348 MHz a0^3
K = 22.20562 MHz
A(2p1/2), gs=2 = 59.21498 MHz = 1.97520e-03 cm^-1
A(2p3/2), gs=2 = 11.84300 MHz = 3.95040e-04 cm^-1
ratio, gs=2 = 5.000000
true gs: A(2p1/2) = 59.24931 MHz, A(2p3/2) = 11.83956 MHz
ratio, true gs = 5.004350
xi = 7299.523 MHz, Delta = 10949.284 MHz, K/Delta = 2.0280e-03
j=1/2 F=0: first order -44.41124 MHz, diagonalized -44.41124 MHz
j=1/2 F=1: first order 14.80375 MHz, diagonalized 14.80124 MHz
j=3/2 F=1: first order -14.80375 MHz, diagonalized -14.80124 MHz
j=3/2 F=2: first order 8.88225 MHz, diagonalized 8.88225 MHz
|V|(F=1) = 5.23391 MHz
K^2/(18 Delta) = 2.5019 kHz
diagonalized F=1 repulsion = 2.5087 kHz
intervals: 2p1/2 59.21247 MHz, 2p3/2 23.68348 MHz
apparent ratio from intervals = 5.000318
verified
```
